# Response of the hopping-gradient vertex in a single-band model of monolayer NbSe$_2$

## The vertex

Let $t(\mathbf r)$ be the two-centre hopping matrix element from an orbital at $\mathbf x'$ to an orbital at $\mathbf x=\mathbf x'+\mathbf r$. The orbitals move with their atoms, on-site energies do not depend on the displacements, and near each bond vector the hopping obeys

$$\nabla t(\mathbf r)=\gamma\,\mathbf r\,t(\mathbf r),\qquad \gamma<0 .$$

Bloch states carry the phase $e^{i\mathbf k\cdot\mathbf x}$ at the atomic position $\mathbf x$, so that $h(\mathbf k)=\sum_{\mathbf r}t(\mathbf r)e^{-i\mathbf k\cdot\mathbf r}$ and

$$\sum_{\mathbf r}\nabla t(\mathbf r)\,e^{-i\mathbf k\cdot\mathbf r}=i\gamma\,\nabla_{\mathbf k}h(\mathbf k).$$

Displace all atoms of kind $\kappa$ by $\mathbf U e^{i\mathbf q\cdot\mathbf x}$, and let $\chi_\kappa$ project on their orbitals. To first order a hopping element changes by $\nabla t(\mathbf r)$ times the difference of the displacements at $\mathbf x$ and $\mathbf x'$. Between a state at $\mathbf k$ and one at $\mathbf k+\mathbf q$, the displacement at $\mathbf x$ leaves the phase $e^{-i\mathbf k\cdot\mathbf r}$, and the displacement at $\mathbf x'$ leaves $e^{-i(\mathbf k+\mathbf q)\cdot\mathbf r}$. The vertex is therefore

$$V_\kappa=i\gamma\,\mathbf U\cdot\left[\chi_\kappa\nabla_{\mathbf k}h(\mathbf k)-\nabla_{\mathbf k}h(\mathbf k+\mathbf q)\,\chi_\kappa\right].$$

For several bands, write $h=\sum_nE_nP_n$ with band projectors $P_n$. Then

$$\nabla_{\mathbf k}h=\sum_n(\nabla_{\mathbf k}E_n)P_n+\sum_nE_n\nabla_{\mathbf k}P_n .$$

The first sum gives the energetic part of the vertex and the second its geometric part. For one orbital $P=1$, and the geometric part vanishes.

Let one atom per cell, of mass $M$, vibrate with frequency $\omega$ and real unit polarisation $\mathbf e$. With $l=\sqrt{\hbar/(2M\omega)}$ and the coupling written as $N^{-1/2}\sum g\,c^\dagger_{\mathbf k+\mathbf q}c_{\mathbf k}(a_{\mathbf q}+a^\dagger_{-\mathbf q})$ for $N$ cells, $\mathbf U$ is replaced by $l\,\mathbf e$. Nearest-neighbour hopping that decays as $e^{-q_0r}$ has $\gamma=-q_0/a$ at the bond length $a$. With $\hbar\mathbf v=\nabla_{\mathbf k}E$ this gives the Barišić–Labbé–Friedel law

$$g=i\,\frac{q_0}{a}\,l\,\hbar\,\mathbf e\cdot(\mathbf v_{\mathbf k+\mathbf q}-\mathbf v_{\mathbf k}).$$

## The reference case

The single d band is modelled by one orbital per Nb atom on a triangular lattice with nearest-neighbour hopping $t$. Energies are measured from the orbital energy. With $x=k_xa$ and $\theta=\sqrt3\,k_ya/2$, where $\hat{\mathbf x}$ points along a bond,

$$E=2t\left[\cos x+2\cos\tfrac x2\cos\theta\right],\qquad
\hbar v_y=-2\sqrt3\,ta\cos\tfrac x2\sin\theta .$$

The assumed parameters are $a=$ 0.35 nm, $t=$ 100 meV, $q_0=$ 12 nm$^{-1}$ and $\hbar\omega=$ 20 meV. The mode is assumed to move the Nb atoms alone, with $M=$ 92.9 amu.

The phonon is longitudinal, with $\mathbf e=\hat{\mathbf y}$ and $\mathbf q$ along $\hat{\mathbf y}$ at two thirds of the distance from $\Gamma$ to M. Since M lies at $\theta=\pi$, the phonon shifts $\theta$ by $Q=2\pi/3$. The electron goes from $\theta=-Q/2$ to $\theta=+Q/2$ at fixed $x$. Both states have the same energy because $E$ is even in $\theta$, and their $v_y$ are opposite. With $c=\cos(x/2)>0$,

$$|g|=4\sqrt3\,q_0l\,t\,c\,\sin\tfrac Q2=6\,q_0l\,t\,c .$$

Both states are placed at the Fermi level $\mu$. Since $\cos x=2c^2-1$ and $\cos(Q/2)=1/2$,

$$\mu=2t\,(2c^2+c-1),\qquad c=\frac{-1+\sqrt{9+4\mu/t}}{4}.$$

For the reference value $\mu=0$ this gives $c=1/2$. The zero-point length is $l=$ 3.35 pm, and the reference coupling is $|g_0|=$ 12.1 meV.

## The question

In which direction, and by what factor, does $|g|$ change under each of the following changes, made one at a time from the reference case?

1. The lattice is stretched equally in both in-plane directions by 1 percent.
2. The phonon energy falls to 10 meV at fixed mass.
3. The Fermi level rises to 50 meV in the fixed band.
4. The polarisation turns by 30° in the plane, away from $\mathbf q$.
5. A second orbital on each Nb atom mixes into the band, while the band energy $E(\mathbf k)$ stays the same.

## Change 1: tensile strain

**Reasoning.** Stretching lengthens the bonds and weakens the hopping, which lowers the velocities. The velocity also contains the bond length as a factor, which raises it. The net sign depends on whether the hopping falls by a larger fraction than the length grows.

**Calculation.** Hold $\gamma$, $l$, $\mu=0$ and the reduced momenta $x$ and $\theta$ fixed. Integrating $\nabla t=\gamma\mathbf r t$ from $a$ to $a(1+\varepsilon)$, with $\gamma=-q_0/a$ taken at the unstretched length, gives

$$\frac{|g|}{|g_0|}=(1+\varepsilon)\exp\left[-q_0a\left(\varepsilon+\tfrac12\varepsilon^2\right)\right],\qquad
\left.\frac{d\ln|g|}{d\varepsilon}\right|_{0}=1-q_0a .$$

Here $q_0a=$ 4.20, which exceeds 1, so the coupling falls. The factor is 0.968, a drop of 3.2 percent.

If instead the hopping is $e^{-q_0r}$ with fixed $q_0$, the prefactor $q_0/a$ shrinks as the lattice expands and cancels the length in the velocity. The factor becomes $e^{-q_0a\varepsilon}=$ 0.959, a larger drop. The two laws give the same vertex at the reference length, because they share the same slope there, but different strain responses.

## Change 2: a softer phonon

**Reasoning.** The velocities and the hopping gradient do not depend on $\omega$. A softer mode has a larger zero-point length, so $|g|$ rises. Since $l\propto\omega^{-1/2}$ at fixed mass, halving the frequency multiplies $|g|$ by $\sqrt2$.

**Calculation.** The factor is $\sqrt{\omega/\omega'}=$ 1.41, and the new coupling is 17.1 meV.

A related energy responds more strongly. For one oscillator under a constant force $D=|g|/l$, minimising $\tfrac12M\omega^2u^2-Du$ gives the energy gain

$$\frac{D^2}{2M\omega^2}=\frac{|g|^2}{\hbar\omega}.$$

Here the force $D$ is unchanged while the stiffness $M\omega^2$ falls by a factor of four. The gain rises from 7.29 meV to 29.2 meV. One factor of two comes from $|g|^2$ and the other from $1/(\hbar\omega)$.

## Change 3: a higher Fermi level

**Reasoning.** The phonon keeps the two states at $\theta=\pm Q/2$, so a new Fermi level moves them along $k_x$. For $t>0$ and $c>0$, the relation between $\mu$ and $c$ shows that a higher energy requires a larger $c$. The states move towards $k_x=0$, where their opposite velocities along $\hat{\mathbf y}$ are larger, and the coupling rises.

**Calculation.** Differentiation at $c=1/2$ gives $d\mu=2t(4c+1)\,dc=6t\,dc$. The first-order estimate is therefore

$$\frac{\Delta|g|}{|g_0|}=\frac{\Delta\mu}{3t},$$

or 16.7 percent. The full expression gives $c=$ 0.579 and the factor 1.16, a rise of 15.8 percent. It lies below the first-order estimate because $c$ is a concave function of $\mu$.

## Change 4: a rotated polarisation

**Reasoning.** The vertex depends on the component of the velocity change along the displacement. The two states are mirror images under $k_y\to-k_y$. This mirror reverses $v_y$ and leaves $v_x$ unchanged, so the velocity change points along $\mathbf q$. Turning the displacement away from $\mathbf q$ lowers the coupling.

**Calculation.** From the band energy,

$$\hbar v_x=-2ta\left[\sin x+\sin\tfrac x2\cos\theta\right],$$

which is even in $\theta$. With $\mathbf e=(\sin\varphi,\cos\varphi)$, the factor is $|\cos\varphi|=$ 0.866. A transverse mode, $\varphi=90°$, has zero coupling between these two states, although each of them has a nonzero $v_x$.

## Change 5: orbital mixing at fixed band energy

**Reasoning.** The single-band velocity law predicts no response, since $E(\mathbf k)$ and all velocities of the band are unchanged. Mixing nevertheless makes the orbital character depend on $\mathbf k$. The energetic part is then multiplied by the overlap of the two states, and a geometric part appears. The sign of the response depends on how these parts combine.

**Calculation.** Let $\phi=\sqrt3\,k_ya=2\theta$ and take the two-orbital model

$$h=E(\mathbf k)+W\left[\cos\phi\,\sigma_z+\sin\phi\,\sigma_y-1\right].$$

The terms in $\phi$ are hops along $\pm(0,\sqrt3a)$, which are lattice vectors. These hops lower the threefold symmetry of the model. They are assumed to obey the gradient law with the same $\gamma=-q_0/a$, and $W=$ 200 meV is assumed. The upper band has energy $E(\mathbf k)$ and the lower one $E(\mathbf k)-2W$.

Both orbitals sit on the displaced atom, so $\chi=1$. The upper state is $u=(\cos\tfrac\phi2,\;i\sin\tfrac\phi2)$, and $\phi$ goes from $-Q$ to $Q$. The overlap is $\langle u_{\mathbf k+\mathbf q}|u_{\mathbf k}\rangle=\cos Q$. With $\partial_yh=\sqrt3a\,\partial_\phi h$,

$$\langle u_{\mathbf k+\mathbf q}|\,\partial_yh(\mathbf k)-\partial_yh(\mathbf k+\mathbf q)\,|u_{\mathbf k}\rangle
=\sqrt3a\left[4tc\sin\tfrac Q2\cos Q+2W\sin Q\right].$$

The first term is energetic and the second geometric. Without mixing, the bracket is $4tc\sin(Q/2)$. For $Q=2\pi/3$ the ratio is

$$\frac{|g|}{|g_0|}=\left|-\frac12+\frac{W}{2tc}\right| .$$

The energetic part has half its former size and the opposite sign to the geometric part, whose relative size is 2.00. The factor is 1.50, so the coupling rises although the band energy has not changed.

The sign of the response depends on $W$. The coupling vanishes at $W=tc=$ 50.0 meV, and it exceeds the single-orbital value for $W>3tc=$ 150 meV. As $W\to0$ the ratio tends to $1/2$ instead of 1. In that limit the two bands become degenerate, and the missing fraction $\sin^2Q$ of the squared coupling goes into scattering to the other band.

## Summary of the responses

| Change | Quantity that responds | $\lvert g\rvert/\lvert g_0\rvert$ |
|---|---|---|
| Tensile strain, fixed $\gamma$ | hopping and bond length | 0.968 |
| Softer phonon | zero-point length | 1.41 |
| Higher Fermi level | velocity change | 1.16 |
| Rotated polarisation | projection on the velocity change | 0.866 |
| Orbital mixing | overlap and geometric part | 1.50 |

The factors hold for the stated model: linear coupling, hopping that follows the gradient law, unchanged on-site energies, and the chosen pair of states. The first four changes act through quantities in the single-band velocity law. The fifth leaves all of these fixed and acts through the momentum dependence of the band projectors.